# Why Green's-Function Recursion Survives Singular Hopping Blocks in a Graphene Ribbon: verification in Python

```python
"""
Result under test: in a layered lattice with cell block H0 and coupling V
(cell n to cell n+1), a singular V forbids the standard transfer matrix
(psi[n-1], psi[n]) -> psi[n+1], but the Green's-function recursion
g_next = inverse(E + i*eta - H0 - V^dagger g V) exists for every eta > 0.
Example: armchair honeycomb ribbon, 7 lines, 14 sites per cell,
and 3 bonds connecting each cell to the next.
t: hopping (eV); E: energy (eV); eta: broadening (eV); U: barrier (eV).
L, R: sites at the left and right of a cell that carry connecting bonds.
Positions are in units of the bond length; a cell is 3 bond lengths long.
"""
import numpy as np
from numpy.linalg import inv, norm, matrix_rank, solve, det
from scipy.linalg import eig
from scipy import constants as const

t, bond_nm, lines = 2.7, 0.142, 7
E, U, n_cells, eta = 0.80, 0.14, 10, 1e-8
rng = np.random.default_rng(4)


def cell_positions(n_lines):
    pts = []
    for j in range(1, n_lines + 1):
        for x in ((1.0, 2.0) if j % 2 else (0.5, 2.5)):
            pts.append((x, j * np.sqrt(3) / 2))
    return np.array(pts)


def hopping(pos, shift, strengths=(t,)):
    """Hopping block from the home cell to the cell 'shift' periods away."""
    other = pos + np.array([3.0 * shift, 0.0])
    dist = norm(pos[:, None, :] - other[None, :, :], axis=2)
    block = np.zeros(dist.shape)
    for value, radius in zip(strengths, (1.0, np.sqrt(3), 2.0)):
        block -= value * (abs(dist - radius) < 0.01)
    return block


def surface_greens(h, v, z):
    """End-cell Green's functions of the left and right half-infinite leads."""
    one = np.eye(len(h))
    a, b = v.astype(complex), v.conj().T.astype(complex)
    bulk, end_left, end_right = (h.astype(complex) for _ in range(3))
    for _ in range(80):
        g = inv(z * one - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        end_right = end_right + agb
        end_left = end_left + bga
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if norm(a) + norm(b) < 1e-14:
            break
    else:
        raise RuntimeError("lead decimation did not converge")
    return inv(z * one - end_left), inv(z * one - end_right)


def recursive_transport(cells, h, v, energy, broad):
    """Transmission, end-to-end Green's block and lead self-energies."""
    z, one = energy + 1j * broad, np.eye(len(h))
    g_left, g_right = surface_greens(h, v, z)
    sig_left, sig_right = v.T @ g_left @ v, v @ g_right @ v.T
    sigma, across = sig_left, None
    for i, block in enumerate(cells):
        total = sigma + (sig_right if i == len(cells) - 1 else 0)
        g = inv(z * one - block - total)
        across = g if across is None else across @ v @ g
        sigma = v.T @ g @ v
    gam_l = 1j * (sig_left - sig_left.conj().T)
    gam_r = 1j * (sig_right - sig_right.conj().T)
    trans = np.trace(gam_l @ across @ gam_r @ across.conj().T).real
    return trans, across, sig_left, sig_right


def chain_transmission(energy, barrier, n):
    """Independent road: scalar chains of the transverse sine modes."""
    def step(e, ahead, behind):
        return np.array([[-e / ahead, -behind / ahead], [1.0, 0.0]])
    total = 0.0
    for p in range(1, lines // 2 + 1):
        a = 2 * t * np.cos(p * np.pi / (lines + 1))
        def pair(e):
            return step(e, t, a) @ step(e, a, t)
        lead = pair(energy)
        if abs(np.trace(lead)) >= 2:
            continue
        _, vec = np.linalg.eig(lead)
        flux = (vec[1].conj() * vec[0]).imag
        fwd, back = vec[:, np.argmax(flux)], vec[:, np.argmin(flux)]
        prod = np.linalg.matrix_power(pair(energy - barrier), 2 * n)
        amp = solve(np.column_stack([fwd, -prod @ back]), prod @ fwd)
        total += abs(amp[0]) ** 2
    return total


def isolated_slab(n):
    slab = np.kron(np.eye(n), H0) + np.kron(np.eye(n, k=1), V)
    return slab + np.kron(np.eye(n, k=-1), V.T)


pos = cell_positions(lines)
H0, V = hopping(pos, 0), hopping(pos, 1)
M, one = len(H0), np.eye(len(H0))
R, L = np.nonzero(V)
r = matrix_rank(V)
not_R = np.setdiff1d(np.arange(M), R)
not_L = np.setdiff1d(np.arange(M), L)
assert r == len(R) == 3 and M == 14
assert np.all(hopping(pos, 2) == 0)
print(f"sites per cell {M}, connecting bonds {len(R)}, rank of V {r}")
print(f"t = {t} eV, bond = {bond_nm} nm, E = {E} eV, U = {U} eV")
width_nm = (lines - 1) * np.sqrt(3) / 2 * bond_nm
cell_nm = 3 * bond_nm
print(f"ribbon width {width_nm:.3f} nm, cell length {cell_nm:.3f} nm")
print(f"barrier: {n_cells} cells, {n_cells * cell_nm:.2f} nm")

# The layer equation neither accepts general data nor fixes the next layer.
A = E * one - H0
n_demo = 7
source = np.zeros(n_demo * M)
source[:M], source[-M:] = rng.normal(size=M), rng.normal(size=M)
psi = solve(E * np.eye(n_demo * M) - isolated_slab(n_demo), source)
psi = psi.reshape(n_demo, M)
rhs_true = A @ psi[3] - V.T @ psi[2]
rhs_random = A @ rng.normal(size=M) - V.T @ rng.normal(size=M)
scale = norm(psi[2:5])


def misfit(rhs):
    return norm(V @ np.linalg.lstsq(V, rhs, rcond=None)[0] - rhs) / norm(rhs)


guess = np.linalg.lstsq(V, rhs_true, rcond=None)[0]
assert misfit(rhs_random) > 0.1
assert norm(V @ psi[4] - rhs_true) < 1e-9 * scale
assert norm(V @ guess - rhs_true) < 1e-9 * scale
ambiguity = norm(guess - psi[4]) / norm(psi[4])
assert ambiguity > 0.01
D = A[np.ix_(not_R, not_L)]
hidden = solve(D, (V.T @ psi[3])[not_R] - A[np.ix_(not_R, L)] @ psi[4][L])
assert norm(hidden - psi[4][not_L]) < 1e-8 * scale
print(f"conditions on the data {len(not_R)}, free amplitudes {len(not_L)}")
print(f"relative misfit for random data {misfit(rhs_random):.3f}")
print(f"relative gap between two valid next layers {ambiguity:.3f}")

# Condition for the reduced matrix, and the spectrum of the full pencil.
for e in (0.3, E, 1.5, 3.1):
    a_e = e * one - H0
    d_e = abs(det(a_e[np.ix_(not_R, not_L)]))
    jacobi = abs(det(a_e) * det(inv(a_e)[np.ix_(L, R)]))
    assert np.isclose(d_e, jacobi, rtol=1e-7)
    assert np.isclose(d_e, 4 * t**9 * abs(e**2 - t**2), rtol=1e-7)
D_flat = (t * one - H0)[np.ix_(not_R, not_L)]
assert np.linalg.svd(D_flat, compute_uv=False)[-1] < 1e-12
zero = np.zeros((M, M))
alpha, beta = eig(np.block([[zero, one], [-V.T, A]]),
                  np.block([[one, zero], [zero, V]]),
                  right=False, homogeneous_eigvals=True)
n_zero = int(np.sum(abs(alpha) < 1e-8 * abs(beta)))
n_inf = int(np.sum(abs(beta) < 1e-8 * abs(alpha)))
assert n_zero == n_inf == M - r
print(f"pencil factors: {n_zero} zero, {n_inf} infinite, "
      f"{2 * M - n_zero - n_inf} finite nonzero")


def reduced_transfer(block, energy):
    """Maps (l[n], r[n-1]) to (l[n+1], r[n])."""
    g = inv(energy * one - block)
    gLL, gLR = g[np.ix_(L, L)], g[np.ix_(L, R)]
    gRL, gRR = g[np.ix_(R, L)], g[np.ix_(R, R)]
    top = np.hstack([-inv(gLR) / t, -inv(gLR) @ gLL])
    low = -t * gRR @ top
    low[:, r:] -= t * gRL
    return np.vstack([top, low])


lead_matrix = reduced_transfer(H0, E)
lam, modes = np.linalg.eig(lead_matrix)
c = np.cos(np.arange(1, r + 1) * np.pi / (lines + 1))
half_cos = ((E / t) ** 2 - 1 - 4 * c**2) / (4 * c)
expected = np.sort(np.repeat(2 * (2 * half_cos**2 - 1), 2))
assert np.allclose(np.sort((lam + 1 / lam).real), expected, atol=1e-7)
print("reduced 6x6 matrix, |lambda|:",
      " ".join(f"{x:.4f}" for x in np.sort(abs(lam))))

# Artificial weak bonds make V invertible: compare the two methods.
barrier_cells = [H0 + U * one] * n_cells
T_bar, _, sig_l, _ = recursive_transport(barrier_cells, H0, V, E, eta)
sizes, changes = [], []
for eps in (1e-3, 1e-6):
    V_eps = V.copy()
    V_eps[not_R, not_L] += eps
    full = np.block([[inv(V_eps) @ A, -inv(V_eps) @ V_eps.T], [one, zero]])
    sizes.append(norm(full, 2))
    T_eps = recursive_transport(barrier_cells, H0, V_eps, E, eta)[0]
    changes.append(abs(T_eps - T_bar))
    print(f"weak bonds {eps:.0e} eV: transfer-matrix norm {sizes[-1]:.2e}, "
          f"change of T {changes[-1]:.1e}")
assert np.isclose(sizes[1] / sizes[0], 1e3, rtol=0.02)
assert changes[1] < 1e-4

# Bound on every recursive inverse, saturated by the decoupled dimer.
broad, largest = 1e-2, 0.0
for e in np.linspace(-8.5, 8.5, 171):
    g = np.zeros((M, M))
    for _ in range(6):
        g = inv((e + 1j * broad) * one - H0 - V.T @ g @ V)
        largest = max(largest, norm(g, 2) * broad)
assert largest <= 1 + 1e-9
g_flat = surface_greens(H0, V, t + 1j * broad)[0]
flat_bound = norm(g_flat, 2) * broad
assert np.isclose(flat_bound, 1, atol=1e-8)
print(f"largest eta*norm(g), energy scan {largest:.4f}; "
      f"at E = t {flat_bound:.6f}")

# Self-energy rank, channel count from bands, and scalar-chain comparison.
rank_sigma = matrix_rank(sig_l, tol=1e-9)
assert rank_sigma == r and norm(sig_l[not_L]) < 1e-12
print(f"rank of the lead self-energy {rank_sigma}")
ks = np.linspace(0, np.pi, 401)


def bands(h, v):
    phase = np.exp(1j * ks)[:, None, None]
    return np.linalg.eigvalsh(h + phase * v + phase.conj() * v.T)


levels = bands(H0, V)
for e in (0.3, E, 1.5, 2.5):
    below = np.sum(levels < e, axis=1)
    channels = int(np.sum(abs(np.diff(below))))
    clean = recursive_transport([H0] * 3, H0, V, e, eta)[0]
    gated = recursive_transport(barrier_cells, H0, V, e, eta)[0]
    assert abs(clean - channels) < 1e-4 and clean <= r + 1e-4
    assert abs(gated - chain_transmission(e, U, n_cells)) < 1e-4
    print(f"E = {e:.2f} eV: channels {channels}, clean T {clean:.5f}, "
          f"barrier T {gated:.5f}")

# At E = t isolated slabs have eigenvalues exactly at the energy: one dimer
# state per cell, plus mode-chain states for special slab lengths. Inverses
# at tiny eta then lose their damping to rounding, so moderate broadenings
# are used and their linear absorption is extrapolated away.
slab_counts = []
for m in (1, 2, 3, 4, 7):
    found = int(np.sum(abs(np.linalg.eigvalsh(isolated_slab(m)) - t) < 1e-9))
    resonant = sum((2 * (m + 1) * p) % (lines + 1) == 0
                   for p in range(1, r + 1))
    assert found == m + resonant
    slab_counts.append(f"{m}:{found}")
print("slab cells : eigenvalues at E = t  ", ", ".join(slab_counts))
eta_flat = 2e-4
T_one, T_two = (recursive_transport(barrier_cells, H0, V, t, x)[0]
                for x in (eta_flat, 2 * eta_flat))
T_flat = 2 * T_one - T_two
assert abs(T_flat - chain_transmission(t, U, n_cells)) < 1e-3
print(f"barrier T at E = t: {T_one:.4f} at eta = {eta_flat:.0e} eV, "
      f"{T_flat:.4f} extrapolated")

# Disorder mixes the modes: dense inversion and wave matching as checks.
messy = [H0 + np.diag(rng.uniform(-0.3, 0.3, M)) for _ in range(n_cells)]
T_dis, across, s_l, s_r = recursive_transport(messy, H0, V, E, eta)
dense = np.kron(np.eye(n_cells, k=1), V).astype(complex)
dense = dense + dense.T
for i, block in enumerate(messy):
    dense[i * M:(i + 1) * M, i * M:(i + 1) * M] = block
dense[:M, :M] += s_l
dense[-M:, -M:] += s_r
G_dense = inv((E + 1j * eta) * np.eye(n_cells * M) - dense)[:M, -M:]
assert norm(across - G_dense) < 1e-8 * max(1, norm(G_dense))
flux = np.sum(modes[r:].conj() * modes[:r], axis=0).imag
travelling = abs(abs(lam) - 1) < 1e-6
forward = np.where(travelling, flux > 0, abs(lam) < 1)
assert travelling.sum() == 2 and forward.sum() == r
incoming = modes[:, travelling & forward][:, 0]
product = np.eye(2 * r)
for block in messy:
    product = reduced_transfer(block, E) @ product
system = np.hstack([modes[:, forward], -product @ modes[:, ~forward]])
amps = solve(system, product @ incoming)
T_match = abs(amps[:r][travelling[forward]][0]) ** 2
assert abs(T_match - T_dis) < 1e-5
print(f"disorder within +-0.3 eV: recursion T {T_dis:.6f}, "
      f"wave matching T {T_match:.6f}")

# A different fault: evanescent growth in long reduced products.
K = np.kron(np.array([[0, -1], [1, 0]]), np.eye(r)) / 2j
defects = []
for n in (10, 60):
    prod = np.eye(2 * r)
    for _ in range(n):
        prod = reduced_transfer(H0 + U * one, E) @ prod
    defects.append(abs(prod.conj().T @ K @ prod - K).max())
    T_rec = recursive_transport([H0 + U * one] * n, H0, V, E, eta)[0]
    error = abs(T_rec - chain_transmission(E, U, n))
    assert error < 1e-4
    print(f"{n} cells: reduced product norm {norm(prod, 2):.1e}, "
          f"flux defect {defects[-1]:.1e}, recursion error {error:.1e}")
assert defects[0] < 1e-2 and defects[1] > 1

# Slicing into columns of equal x instead of whole cells.
for n_lines in (7, 8):
    p = cell_positions(n_lines)
    h = hopping(p, 0)
    groups = [np.where(abs(p[:, 0] - x) < 1e-9)[0] for x in (0.5, 1, 2, 2.5)]
    block = h[np.ix_(groups[0], groups[1])]
    rank_col = matrix_rank(block)
    rank_cell = matrix_rank(hopping(p, 1))
    square = block.shape[0] == block.shape[1]
    assert rank_col == n_lines // 2 and square == (n_lines % 2 == 0)
    assert rank_cell < len(p)
    print(f"{n_lines} lines: column block {block.shape[0]}x{block.shape[1]} "
          f"rank {rank_col}; cell block {len(p)}x{len(p)} rank {rank_cell}")

# Conductance, convergence, and the size of neglected effects.
G0 = 2 * const.e**2 / const.h * 1e6
T_eta = recursive_transport(barrier_cells, H0, V, E, 1e-6)[0]
assert abs(T_eta - T_bar) < 1e-3
print(f"barrier conductance at 0 K: {G0 * T_bar:.3f} uS "
      f"= {T_bar:.5f} x 2e^2/h")
print(f"shift of T, eta 1e-8 to 1e-6 eV: {T_eta - T_bar:.1e}")
kT = const.k * 300 / const.e


def thermal_average(points):
    es = np.linspace(E - 14 * kT, E + 14 * kT, points)
    weight = 1 / (4 * kT * np.cosh((es - E) / (2 * kT)) ** 2)
    values = np.array([chain_transmission(e, U, n_cells) for e in es])
    return np.sum(weight * values) * (es[1] - es[0])


T_300, T_half = thermal_average(2401), thermal_average(1201)
assert abs(T_300 - T_half) < 2e-3
print(f"barrier conductance at 300 K: {G0 * T_300:.2f} uS, "
      f"mesh shift {G0 * (T_300 - T_half):.1e} uS")


def gap(h, v):
    e = bands(h, v)
    return e[:, M // 2].min() - e[:, M // 2 - 1].max()


gap_0 = gap(H0, V)
edge = gap_0 / 2
assert np.isclose(edge, t * abs(1 - 2 * c[-1]), atol=1e-9)
print(f"gap {gap_0:.4f} eV, band edge {edge:.4f} eV, "
      f"(E - edge)/kT at 300 K {(E - edge) / kT:.2f}")
edge_factor = 1.12
H_edge = H0.copy()
for i in (0, M - 2):
    H_edge[i, i + 1] *= edge_factor
    H_edge[i + 1, i] *= edge_factor
print(f"edge bonds x {edge_factor}: gap change "
      f"{gap(H_edge, V) - gap_0:+.4f} eV")
far = (t, 0.1, 0.2)
H_far, V_far = hopping(pos, 0, far), hopping(pos, 1, far)
rank_far = matrix_rank(V_far)
assert r < rank_far < M
print(f"2nd, 3rd neighbour hopping {far[1]}, {far[2]} eV: rank of V "
      f"{rank_far}, gap change {gap(H_far, V_far) - gap_0:+.4f} eV")
eps_r = 4.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r * width_nm * 1e-9)
print(f"Coulomb scale at ribbon width, eps_r = {eps_r:.0f}: {coulomb:.2f} eV")
k_cell = 2 * np.arccos(abs(half_cos[-1]))
density = 2 * k_cell / np.pi / cell_nm
print(f"lead carriers at 0 K: {density:.3f} per nm, "
      f"{density / width_nm * 1e14:.2e} per cm2")
print("done: every assertion held")
```

It prints:

```
sites per cell 14, connecting bonds 3, rank of V 3
t = 2.7 eV, bond = 0.142 nm, E = 0.8 eV, U = 0.14 eV
ribbon width 0.738 nm, cell length 0.426 nm
barrier: 10 cells, 4.26 nm
conditions on the data 11, free amplitudes 11
relative misfit for random data 0.957
relative gap between two valid next layers 0.702
pencil factors: 11 zero, 11 infinite, 6 finite nonzero
reduced 6x6 matrix, |lambda|: 0.3158 0.6153 1.0000 1.0000 1.6252 3.1666
weak bonds 1e-03 eV: transfer-matrix norm 7.11e+03, change of T 5.8e-03
weak bonds 1e-06 eV: transfer-matrix norm 7.11e+06, change of T 5.8e-06
largest eta*norm(g), energy scan 1.0000; at E = t 1.000000
rank of the lead self-energy 3
E = 0.30 eV: channels 0, clean T 0.00000, barrier T 0.00000
E = 0.80 eV: channels 1, clean T 1.00000, barrier T 0.53140
E = 1.50 eV: channels 2, clean T 2.00000, barrier T 1.95199
E = 2.50 eV: channels 3, clean T 3.00000, barrier T 2.99834
slab cells : eigenvalues at E = t   1:2, 2:2, 3:6, 4:4, 7:10
barrier T at E = t: 2.9860 at eta = 2e-04 eV, 2.9982 extrapolated
disorder within +-0.3 eV: recursion T 0.946129, wave matching T 0.946130
10 cells: reduced product norm 1.3e+05, flux defect 4.9e-08, recursion error 2.3e-07
60 cells: reduced product norm 4.9e+30, flux defect 6.3e+43, recursion error 5.0e-06
7 lines: column block 3x4 rank 3; cell block 14x14 rank 3
8 lines: column block 4x4 rank 4; cell block 16x16 rank 4
barrier conductance at 0 K: 41.174 uS = 0.53140 x 2e^2/h
shift of T, eta 1e-8 to 1e-6 eV: -2.3e-05
barrier conductance at 300 K: 41.70 uS, mesh shift -3.7e-07 uS
gap 1.2670 eV, band edge 0.6335 eV, (E - edge)/kT at 300 K 6.44
edge bonds x 1.12: gap change +0.2684 eV
2nd, 3rd neighbour hopping 0.1, 0.2 eV: rank of V 7, gap change +0.0017 eV
Coulomb scale at ribbon width, eps_r = 4: 0.49 eV
lead carriers at 0 K: 0.619 per nm, 8.39e+13 per cm2
done: every assertion held
```
